\section*{Charged-defect supercells: image corrections and the sign of U}

\section*{Question}

I am studying a hole trap in cubic SiC, the channel material under a high-k gate dielectric. I compute the neutral, singly and doubly positive states in one cubic supercell and form
\[
U=E(0)+E(2)-2E(1).
\]
With 64 atoms I get $U=-0.15$~eV, so the singly charged state should never be the stable one. With 512 atoms $U$ is slightly positive. I have applied no correction for the periodic images of the charge. I expected such an error to cancel largely in a difference of this kind, since all three energies come from the same cell. Does it cancel? If not, which way does it push $U$, by how much, and how do I tell a real negative-$U$ defect from a false one?

\section*{Answer}

It does not cancel. A second difference removes errors that are constant or linear in the charge, but the image energy is quadratic. To find its sign and size, we need the meaning of $U$, then the image energy, then their combination.

\subsection*{What the sign of $U$ decides}

Let $q=0,1,2$ count the positive elementary charges, and let $E_F$ be the Fermi level measured from the valence-band edge. Let $E(q)$ include $q$ times the computed energy of that edge, which must be added to a raw total energy. This term is linear in $q$ and leaves $U$ unchanged. Apart from terms common to all charge states, the formation energy is then $E(q)+qE_F$. The state $+$ lies below the neutral state when
\[
E(1)+E_F<E(0)\quad\Longrightarrow\quad E_F<\varepsilon(0/+)=E(0)-E(1),
\]
and below the state $2+$ when
\[
E(1)+E_F<E(2)+2E_F\quad\Longrightarrow\quad E_F>\varepsilon(+/2+)=E(1)-E(2).
\]
Subtracting the two levels gives
\begin{equation}
\varepsilon(0/+)-\varepsilon(+/2+)=E(0)+E(2)-2E(1)=U .
\end{equation}
When both levels lie in the gap, a positive $U$ is therefore the width of the Fermi-level window in which $+$ is stable. If $U<0$ there is no window, and the defect passes directly from $2+$ to neutral at $E_F=[E(0)-E(2)]/2$.

\subsection*{The energy of the periodic images}

Take a compact charge $q$ in a cubic cell of side $L$, in an isotropic medium of relative permittivity $\varepsilon$. A uniform background of charge $-q$ per cell makes the crystal neutral. Let $K=e^2/(4\pi\varepsilon_0)=1.440$~eV\,nm. I write potentials for a unit charge and leave out the factor $K/\varepsilon$ until the end.

First treat the charge as a point. Combine each point charge with its own cube of background. By cubic symmetry this neutral object has no dipole or quadrupole moment. Its outer potential starts at order $r^{-5}$, so the sum over cubes converges. At a charge, with that charge's own $1/r$ removed, the sum is
\[
\phi_{\rm cubes}=\frac1L\lim_{N\to\infty}\left[\sum_{\mathbf n\neq0}\frac1{|\mathbf n|}-\int\frac{d^3x}{|\mathbf x|}\right],
\]
where the components of $\mathbf n$ run from $-N$ to $N$ and the integral covers the cube of side $2N+1$.

Supercell calculations set the average potential to zero, so the average of this sum must be subtracted. For one neutral cube with density $\rho$, multiply $\nabla^2\phi=-4\pi\rho$ by $r^2$ and integrate by parts twice. The surface terms vanish because $\phi$ falls as $r^{-5}$, and $\nabla^2r^2=6$, so
\[
\int\phi\,d^3r=-\frac{2\pi}{3}\int r^2\rho\,d^3r
=-\frac{2\pi}{3}\left(-\frac{L^2}{4}\right)=\frac{\pi L^2}{6}.
\]
The point charge contributes nothing to the second moment. The background contributes $-3\times L^2/12$. Dividing by the cell volume gives the average $\pi/(6L)$, and hence
\begin{equation}
\phi_{\rm cubes}-\frac{\pi}{6L}=-\frac{\alpha}{L},\qquad \alpha=2.8373 .
\end{equation}
A separate reciprocal-space sum gives the same constant.

The electrostatic energy per cell is half the integral of charge density times potential. The uniform background contributes nothing, because the potential averages to zero. What remains is half the charge times the potential at the charge, with the self-energy left out because the isolated defect has it too:
\begin{equation}
E_{\rm raw}(q)=E_{\rm iso}(q)-q^2\Delta,\qquad
\Delta=\frac{\alpha K}{2\varepsilon L}.
\end{equation}
The minus sign has a simple origin. The images repel the defect, but each defect also sits in a background of opposite charge, and in a cubic cell the attraction wins. The raw energy is too low, and the correction to be added is $+q^2\Delta$.

\subsection*{The shift of $U$}

Insert the raw energies into the definition of $U$:
\begin{align}
U_{\rm raw}
&=E_{\rm iso}(0)+\left[E_{\rm iso}(2)-4\Delta\right]-2\left[E_{\rm iso}(1)-\Delta\right]\nonumber\\
&=U_{\rm iso}-4\Delta+2\Delta
=U_{\rm iso}-2\Delta .
\end{align}
So leaving out the correction lowers $U$ by twice the single-charge correction, to leading order in $1/L$. The same holds for $0,-1,-2$, and for any three consecutive charges, since $(q+1)^2+(q-1)^2-2q^2=2$.

To this order, the sign of $U$ is false when
\begin{equation}
0<U_{\rm iso}<2\Delta
\quad\Longleftrightarrow\quad
U_{\rm iso}>0\ \text{ and }\ L<L^*=\frac{\alpha K}{\varepsilon U_{\rm iso}} .
\end{equation}
The levels show how this happens. Adding the correction moves $\varepsilon(0/+)$ by $-\Delta$ and $\varepsilon(+/2+)$ by $\Delta-4\Delta=-3\Delta$. Both move down, but the second moves three times as far, which can restore their order.

An alignment term $qV$ behaves differently. If $V$ is the same for all charge states, it adds $0+2V-2V=0$ to $U$. If $V=v_0+v_1q$, it also contains $v_1q^2$ and changes $U$ by $2v_1$. Some of this part may already be contained in $q^2\Delta$; only the remainder should be added.

\subsection*{The next term: a charge of finite size}

A real defect charge is spread out. Let it be a Gaussian with standard deviation $s$ along each axis, so that $\langle r^2\rangle=3s^2$. Two changes follow, each equal to $2\pi s^2/L^3$.

First, replacing a point by a Gaussian changes the space integral of its potential by $-(2\pi/3)\,3s^2=-2\pi s^2$, by the second-moment formula above. Restoring a zero average raises the potential everywhere by $2\pi s^2/L^3$.

Second, the charge samples the potential around the centre. The background density $-1/L^3$ gives $\nabla^2\phi=4\pi/L^3$, hence a term $(2\pi/3)r^2/L^3$, whose Gaussian average is again $2\pi s^2/L^3$. The remaining cubic harmonics average to zero over a spherical charge. Apart from exponentially small overlap between neighbouring charges,
\begin{equation}
E_{\rm iso}-E_{\rm raw}=\frac{q^2K}{2\varepsilon}
\left[\frac{\alpha}{L}-\frac{4\pi s^2}{L^3}\right].
\end{equation}

Let the widths in the two charged states be $s_1$ and $s_2$. After the point correction, $U$ is too large by
\begin{align}
U_{\rm raw}+2\Delta-U_{\rm iso}
&\simeq\frac{4\pi K}{2\varepsilon L^3}\left(4s_2^2-2s_1^2\right)\nonumber\\
&=\frac{4\pi K}{\varepsilon L^3}\left(2s_2^2-s_1^2\right).
\end{align}
The widths here are those of the isolated defect. The cell changes them slightly, but the isolated energy is stationary with respect to $s$, so this adjustment affects the energy only at second order, as $L^{-6}$.

\subsection*{A model trap that reproduces your symptom}

A model whose isolated limit can be computed separately shows whether this accounts for a sign change like yours. Put $q$ holes of free-electron mass $m$ in one Gaussian orbital, in the Gaussian well $-De^{-r^2/2w^2}$ with depth $D=5$~eV and width $w=0.20$~nm. The isolated energy is
\begin{align}
E_{\rm iso}(q)=\min_s\Bigg\{&q\left[\frac{3\hbar^2}{8ms^2}
-D\left(\frac{w^2}{w^2+s^2}\right)^{3/2}\right]\nonumber\\
&+\frac{q(q-1)}2\frac{K}{\sqrt\pi\,\varepsilon s}\Bigg\}-\lambda q^2 .
\end{align}
The terms are kinetic energy, attraction by the well, screened repulsion between the two holes, and local lattice relaxation. The last comes from minimizing $\lambda(x^2-2qx)$ over a distortion $x$, which gives $x=q$ and energy $-\lambda q^2$. It represents short-range bond rearrangement not contained in $\varepsilon$. Self-polarization terms linear in the number of holes are absorbed in the well.

In the supercell, the image energy is added before minimizing over $s$. It is evaluated by a reciprocal-space sum, not from the formula for $\Delta$. It carries $q^2$, not $q(q-1)$: a single hole does not repel itself, but it does interact with its periodic copies.

I set the model's lattice constant to 0.436~nm; for your own calculation, use the side of your cell. The other inputs are rough values for cubic SiC: static permittivity 9.7 and gap 2.4~eV. Without local relaxation the model gives $U=0.567$~eV. With $\lambda=0.150$~eV,
\[
U_{\rm iso}=0.567-2(0.150)=0.267\ {\rm eV}.
\]
This defect is truly positive-$U$. The single Gaussian is only a trial orbital: letting it take any radial shape lowers both values by about 0.01~eV, to 0.557 and 0.257~eV. The numbers below are those of the Gaussian.

The 64-atom cell has $L=2\times0.436=0.872$~nm, so
\[
\Delta=\frac{2.8373\times1.440}{2\times9.7\times0.872}=0.2415\ {\rm eV},
\qquad 2\Delta=0.483\ {\rm eV}.
\]
The raw energies are $E(1)=-1.657$~eV and $E(2)=-3.462$~eV, with $E(0)=0$:
\[
U_{\rm raw}=-3.462+2(1.657)=-0.148\ {\rm eV}.
\]
The sign is wrong. The raw levels are $\varepsilon(0/+)=1.657$~eV and $\varepsilon(+/2+)=1.805$~eV, in inverted order. Subtracting $\Delta$ and $3\Delta$ gives 1.415 and 1.081~eV, and the $+$ window reopens.

The point-corrected value is $U=-0.148+0.483=0.335$~eV, which is 0.068~eV above the isolated result, or about 26\% of it. The spread formula, with $s_1=0.144$~nm and $s_2=0.151$~nm, predicts 0.070~eV. Subtracting that leaves 0.264~eV, within about 0.002~eV of the isolated value. The agreement is this close only because the model keeps each hole in one Gaussian and leaves out its coupling to neighbouring wells, which in this small cell moves $U$ by about 0.05~eV (see ``Overlapping orbitals'' below).

The trend with cell size, in eV, is:
\begin{center}
\begin{tabular}{rcccc}
Atoms & $L$ (nm) & $2\Delta$ & $U_{\rm raw}$ & $U_{\rm raw}+2\Delta$\\
64 & 0.872 & 0.483 & $-0.148$ & 0.335\\
216 & 1.308 & 0.322 & $-0.035$ & 0.287\\
512 & 1.744 & 0.242 & 0.034 & 0.275\\
1000 & 2.180 & 0.193 & 0.078 & 0.271
\end{tabular}
\end{center}
The simple criterion puts the sign change at $L^*=1.58$~nm. The full model puts it at 1.50~nm, because the spread term partly offsets the image attraction. Note the 512-atom row: the raw sign is now right, but the raw value is only about 13\% of the isolated one. A correct sign does not show that $U$ has converged.

\subsection*{Telling false from real negative $U$}

A negative raw value is not in itself an error. In this model the repulsion contributes 0.567~eV and relaxation removes $2\lambda$, so $U_{\rm iso}$ is negative for $\lambda>0.283$~eV. With $\lambda=0.30$~eV, for example, $U_{\rm iso}=-0.033$~eV. Omitting the image correction then exaggerates a negative $U$ that is real.

For your defect, add $2\Delta$ and repeat in a larger cube. The spread term can be estimated from the density of the trapped holes alone. Do not use the full density difference between charge states: it includes the screening charge, whose second moment grows as $L^2$. In a real crystal the permittivity also depends on wavelength, which adds another term of order $L^{-3}$, so let the trend with cell size decide. If the corrected values settle at a positive number, the negative sign came from the cell. If they settle below zero by more than their remaining scatter, the image energy does not explain it. Errors of the electronic-structure method are a separate matter.

The distinction has a measurable consequence. Let the $+$ state have spin degeneracy 2 and the other two states degeneracy 1. With $y=e^{-E_F/k_BT}$, $a=e^{-[E(1)-E(0)]/k_BT}$ and $b=e^{-[E(2)-E(0)]/k_BT}$, the equilibrium fraction in the $+$ state is
\[
f_+=\frac{2ay}{1+2ay+by^2}
=\left[1+\frac{y^{-1}+by}{2a}\right]^{-1}.
\]
The sum $y^{-1}+by$ is smallest at $y=b^{-1/2}$, where it equals $2\sqrt b$. Since $\sqrt b/a=e^{-U/2k_BT}$,
\begin{equation}
f_+^{\max}=\frac1{1+e^{-U/2k_BT}} .
\end{equation}
At 450~K, $k_BT=0.0388$~eV. The isolated $U$ gives a largest $+$ fraction of 0.97, while the raw 64-atom value gives 0.13. The false sign would turn a charge state that should dominate over part of the gap into a minority at every Fermi level.

\subsection*{When the rule changes}

\paragraph{Cell shape.} The direction of the error depends on $\alpha>0$. For a cell $L\times L\times5L$ the constant is $-1.34$, so omission raises $U$. Such a cell resembles widely spaced charged sheets in a uniform background. For a cell of height $cL$, the sheet-averaged potential at a sheet is
\[
\frac{4\pi}{cL^3}\,2\sum_{n=1}^{\infty}\left(\frac{cL}{2\pi n}\right)^2=\frac{\pi c}{3L}.
\]
It is positive, grows with $c$, and at $c=5$ outweighs the attraction within the sheets. A slab containing an interface also has a non-uniform permittivity, so the cubic formula should not be used for it.

\paragraph{Screening.} Use the static permittivity when the ions relax in every charge state, as for the equilibrium levels here. If the ions are frozen, only electrons screen. With a rough electronic permittivity of 6.5, the 64-atom shift becomes 0.72~eV. The isolated $U$ changes too, so this shift must not be combined with the relaxed value above.

\paragraph{The real device.} The SiC constants are rough typical values, but the well and $\lambda$ are chosen, so 0.267~eV is not a prediction for a particular SiC defect. The model also screens the repulsion between the two holes with the bulk static permittivity, although they are only a few tenths of a nanometre apart, where screening is weaker. Finally, it takes the surroundings to be uniform, which a gate stack is not. For a trap 2~nm from a sharp interface with a thick dielectric of permittivity 20, the dielectric image energy is
\[
\frac{K}{4\varepsilon d}\,\frac{\varepsilon-\varepsilon_{\rm gate}}{\varepsilon+\varepsilon_{\rm gate}}
=\frac{1.440}{4(9.7)(2.0)}\left(\frac{9.7-20}{9.7+20}\right)=-0.0064\ {\rm eV}
\]
for $q=1$. It also scales as $q^2$ and changes $U$ by $-0.013$~eV. This image is physical and must be kept, whereas the supercell images must be removed. A low-permittivity layer next to the channel weakens it and, if thick enough, reverses its sign; for a permittivity of 3.9 this takes more than 1~nm. A metal gate behind a thin dielectric strengthens it: with 3~nm of the same dielectric, the change of $U$ is about $-0.024$~eV. Mobile carriers matter little on the scale of the cell at $10^{16}$~cm$^{-3}$ and 450~K, where the screening length is about 46~nm. In a channel that is switched on, the carrier density can be orders of magnitude higher and the screening length only a few nanometres or less, so their screening can no longer be neglected.

\paragraph{Overlapping orbitals.} Electrostatic corrections do not remove hybridization between neighbouring defects. In the 64-atom cell the model orbitals overlap by 0.010. Multiplying by the one-hole energy of 1.44~eV gives 0.015~eV, but this is not an estimate of the level shift. The coupling also depends on the kinetic energy and the potential between the sites, and six neighbours contribute. For this well the one-hole level at the zone centre moves down by roughly 0.2~eV. A shift proportional to the number of holes would cancel in $U$, but the second hole widens the orbital, so the cancellation is not exact. With the wells repeated periodically and the orbital left free, the raw 64-atom $U$ runs from about $-0.20$~eV at the zone centre to about $-0.10$~eV at the zone corner. It stays negative, but this spread is as large as the finite-size term; in the 216-atom cell the zone-centre value differs from that at $k=(\frac14,\frac14,\frac14)\,2\pi/L$ by only about 0.01~eV. The individual levels move in any case. Check both the levels and $U$ against the choice of $k$ points and the cell size. If the hole spreads through the whole cell, the compact-charge assumption fails, and so does the correction built on it.

The numerical output below gives the remaining values for each cell.

\section*{Numbers as computed}
\begin{verbatim}
Coulomb constant K = 1.439965 eV nm
lattice constant = 0.436 nm (rough)
static, electronic permittivity = 9.7, 6.5 (rough)
band gap = 2.4 eV (rough)
trap depth, width = 5.00 eV, 0.20 nm
local lattice gain lambda = 0.150 eV
alpha, neutral cubes = 2.8372975
alpha, reciprocal sum = 2.8372975
image constant of 1x1x5 cell = -1.33572
isolated widths s1, s2 = 0.14443, 0.15140 nm
isolated E(1), E(2) = -1.44433, -2.62216 eV
U without local lattice gain = 0.56650 eV
isolated U = 0.26650 eV
64 atoms: L = 0.872 nm, Delta = 0.24151 eV
  2 Delta = 0.48302 eV, raw U = -0.14845 eV
  U after q^2 Delta correction = 0.33457 eV
  leftover, spread formula = 0.06807, 0.07029 eV
216 atoms: L = 1.308 nm, Delta = 0.16101 eV
  2 Delta = 0.32202 eV, raw U = -0.03488 eV
  U after q^2 Delta correction = 0.28713 eV
  leftover, spread formula = 0.02063, 0.02083 eV
512 atoms: L = 1.744 nm, Delta = 0.12076 eV
  2 Delta = 0.24151 eV, raw U = 0.03374 eV
  U after q^2 Delta correction = 0.27526 eV
  leftover, spread formula = 0.00875, 0.00879 eV
1000 atoms: L = 2.180 nm, Delta = 0.09660 eV
  2 Delta = 0.19321 eV, raw U = 0.07778 eV
  U after q^2 Delta correction = 0.27099 eV
  leftover, spread formula = 0.00449, 0.00450 eV
64 atoms, raw E(1), E(2) = -1.65677, -3.46200 eV
isolated levels 0/+, +/2+ = 1.44433, 1.17783 eV
raw 64 levels 0/+, +/2+ = 1.65677, 1.80523 eV
corrected 64 levels 0/+, +/2+ = 1.41526, 1.08069 eV
raw 64-atom level 0/2+ = 1.73100 eV
critical L, simple formula = 1.5804 nm
critical L, full model = 1.5036 nm
+ window, isolated = 0.2665 eV
+ window, raw 64 atoms = 0.0000 eV
+ window with 0.1 eV alignment = 0.2665 eV
temperature, kT = 450 K, 0.03878 eV
largest + fraction, isolated = 0.96882
largest + fraction, raw 64 atoms = 0.12852
2 Delta with frozen ions, 64 atoms = 0.72082 eV
gate permittivity, distance = 20.0, 2.0 nm
real interface image, q=1 = -0.00644 eV
real interface change of U = -0.01287 eV
neighbour orbital overlap, 64 atoms = 0.01050
overlap times |E(1)| = 0.01517 eV (scale only)
carrier density = 1.0e+16 cm^-3
carrier screening length = 45.59 nm
\end{verbatim}
